# Marcus Capture from Fermi's Golden Rule with Classical Harmonic Surfaces: a numerical check

```python
"""
Marcus capture from Fermi's golden rule.
Result under test, for one initial and one final electronic state:
  k = (2 pi/hbar) V^2 (4 pi lam kT)^(-1/2) exp(-(lam+dG)^2/(4 lam kT))
lam: reorganization energy, dG: final minus initial minimum energy,
V: electronic coupling, kT: thermal energy. Energies are in eV.
Scaled coordinate q: initial minimum at 0, final minimum at 1.
Initial surface lam*q^2, final surface dG + lam*(q-1)^2.
The thermal density of the energy gap at zero has unit 1/eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize

HBAR = const.hbar / const.e
KB = const.k / const.e


def marcus_density(lam, dG, kT):
    return np.exp(-(lam + dG)**2 / (4*lam*kT)) / np.sqrt(4*np.pi*lam*kT)


def narrow_delta(x, width):
    return np.exp(-0.5*(x/width)**2) / (width*np.sqrt(2*np.pi))


def thermal_density(lam, dG, kT, curvature_ratio=1.0, reverse=False):
    """Boltzmann average of delta(gap), directly from the two surfaces."""
    q = np.linspace(-1.5, 2.5, 40001)
    e_initial = lam*q**2
    e_final = dG + curvature_ratio*lam*(q - 1)**2
    start = e_final if reverse else e_initial
    weight = np.exp(-(start - start.min())/kT)
    return np.sum(weight*narrow_delta(e_final - e_initial, 0.001))/weight.sum()


def overlap_density(S, p, x):
    """Quantum golden rule, energies in vibrational quanta, x = hbar*omega/kT.
    S = lam/(hbar*omega), p = -dG/(hbar*omega), an integer.
    The delta function is averaged over one quantum of energy.
    For widely spaced levels the result depends on this smoothing."""
    m_max = int(25/x) + 10
    size = int((np.sqrt(m_max + p) + np.sqrt(S) + 5)**2) + 20
    n = np.arange(size)
    off = -np.sqrt(S)*np.sqrt(n[1:])
    H = np.diag(n + S) + np.diag(off, 1) + np.diag(off, -1)
    energy, vec = np.linalg.eigh(H)
    m = np.arange(m_max)
    assert np.max(np.abs(energy[:m_max + p] - n[:m_max + p])) < 1e-6
    weight = np.exp(-x*m)
    return np.sum(weight*vec[m, m + p]**2)/weight.sum()


def passage_probability(V, speed):
    """Two-state Schroedinger equation for a gap swept linearly through zero.
    speed = hbar*d(gap)/dt in eV^2. A slow Gaussian envelope on the coupling
    suppresses end-point ringing; it alters the result by under 0.1 percent."""
    g = V/np.sqrt(speed)
    tau = np.sqrt(30.0)

    def rhs(s, c):
        w = g*np.exp(-0.5*(s/tau)**2)*np.exp(0.5j*s*s)
        return np.array([-1j*np.conj(w)*c[1], -1j*w*c[0]])

    sol = solve_ivp(rhs, (-5*tau, 5*tau), np.array([1, 0], dtype=complex),
                    method="DOP853", rtol=1e-8, atol=1e-11, max_step=0.2)
    return abs(sol.y[1, -1])**2


# Inputs: rough model values for a porous SiCOH-like dielectric
T = 398.0
lam = 1.2
dG_zero_field = -0.2
field_MV_cm = 2.0
distance_nm = 1.0
V = 1.0e-3
hw_soft = 0.05
hw_stiff = lam/9

kT = KB*T
field_drop = field_MV_cm*1e8*distance_nm*1e-9
dG = dG_zero_field - field_drop
barrier = (lam + dG)**2/(4*lam)
sigma = np.sqrt(2*lam*kT)
golden = 2*np.pi*V**2/HBAR
prefactor = golden/np.sqrt(4*np.pi*lam*kT)
rate = golden*marcus_density(lam, dG, kT)

# Thermal average against the formula, normal and inverted regions
worst = 0.0
for test_dG in (0.3, 0.0, dG, -lam, -1.6):
    ratio = thermal_density(lam, test_dG, kT)/marcus_density(lam, test_dG, kT)
    worst = max(worst, abs(ratio - 1))
assert worst < 1e-3

# Two modes: only the total reorganization energy matters
l1, l2 = 0.8, 0.4
axis = np.linspace(-1.4, 1.4, 1601)
q1, q2 = np.meshgrid(axis, axis, indexing="ij")
e_i = l1*q1**2 + l2*q2**2
e_f = dG + l1*(q1 - 1)**2 + l2*(q2 - 1)**2
w2 = np.exp(-e_i/kT)
two_mode = np.sum(w2*narrow_delta(e_f - e_i, 0.005))/w2.sum()
two_mode_ratio = two_mode/marcus_density(l1 + l2, dG, kT)
assert abs(two_mode_ratio - 1) < 3e-3

# Lowest point of the crossing seam, three modes
modes = np.array([0.6, 0.4, 0.2])
seam = {"type": "eq", "fun": lambda q: dG + np.sum(modes*(q - 1)**2)
        - np.sum(modes*q**2)}
found = minimize(lambda q: np.sum(modes*q**2), np.array([0.9, 0.1, -0.3]),
                 constraints=[seam], method="SLSQP", options={"ftol": 1e-13})
assert found.success and abs(found.fun - barrier) < 1e-6
assert np.max(np.abs(found.x - (lam + dG)/(2*lam))) < 1e-3

# Temperature law from numerical averages: ln k = a - b/kT + s ln kT
kTs = KB*np.array([300.0, 400.0, 600.0])
logs = np.log([thermal_density(lam, dG, t) for t in kTs])
a_fit, b_fit, s_fit = np.linalg.solve(
    np.column_stack([np.ones(3), -1/kTs, np.log(kTs)]), logs)
assert abs(b_fit - barrier) < 1e-3 and abs(s_fit + 0.5) < 5e-3
beta, step = 1/kT, 0.1
activation = -(np.log(thermal_density(lam, dG, 1/(beta + step)))
               - np.log(thermal_density(lam, dG, 1/(beta - step))))/(2*step)
assert abs(activation - (barrier - kT/2)) < 1e-4

# Detailed balance from separate averages in the two wells
forward = thermal_density(lam, dG, kT)
backward = thermal_density(lam, dG, kT, reverse=True)
assert abs(np.log(forward/backward) + dG/kT) < 1e-3

# Gap linear in time: thermal crossing flux times solved passage probability
nodes, weights = np.polynomial.hermite_e.hermegauss(12)
positive = nodes > 0
weights = 2*weights[positive]/weights.sum()
speeds = nodes[positive]*hw_soft*sigma
probs = np.array([passage_probability(V, v) for v in speeds])
flux_ratio = forward*np.sum(weights*speeds*probs)/HBAR/rate
mean_prob = np.sum(weights*speeds*probs)/np.sum(weights*speeds)
assert abs(flux_ratio - 1) < 4e-3


# Quantum nuclei compared with the classical formula
def quantum_ratio(hw, thermal):
    S, p, x = lam/hw, int(round(-dG/hw)), hw/thermal
    assert abs(p*hw + dG) < 1e-9
    return overlap_density(S, p, x)/marcus_density(S, -p, 1/x)


q_hot = quantum_ratio(hw_soft, 10*hw_soft)
q_soft = quantum_ratio(hw_soft, kT)
q_soft_300 = quantum_ratio(hw_soft, KB*300)
q_stiff = quantum_ratio(hw_stiff, kT)
assert abs(q_hot - 1) < 5e-3
assert abs(q_soft - 1) > 10*abs(q_hot - 1)

# Other neglected effects
soft_ratio = thermal_density(lam, dG, kT, curvature_ratio=0.8)/forward
assert abs(soft_ratio - 1) > 0.1
spread = 0.1
shift = np.linspace(-8*spread, 8*spread, 4001)
disorder = np.sum(narrow_delta(shift, spread)
                  * marcus_density(lam, dG + shift, kT))*(shift[1] - shift[0])
disorder_ratio = disorder/marcus_density(lam, dG, kT)
depth = 1.0
kappa_nm = np.sqrt(2*const.m_e*depth*const.e)/const.hbar*1e-9
extra_nm = 0.1
distance_factor = np.exp(-2*kappa_nm*extra_nm)

rate_zero_field = golden*marcus_density(lam, dG_zero_field, kT)
barrier_zero_field = (lam + dG_zero_field)**2/(4*lam)
rate_300 = golden*marcus_density(lam, dG, KB*300)

print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"reorganization energy: {lam:.2f} eV")
print(f"zero-field energy change: {dG_zero_field:.2f} eV")
print(f"field: {field_MV_cm:.1f} MV/cm")
print(f"distance along field: {distance_nm:.1f} nm")
print(f"energy drop from field: {field_drop:.2f} eV")
print(f"energy change dG in field: {dG:.2f} eV")
print(f"coupling V: {V*1e3:.1f} meV")
print(f"mean gap lam+dG: {lam+dG:.2f} eV")
print(f"thermal gap width sigma: {sigma:.4f} eV")
print(f"crossing coordinate: {(lam+dG)/(2*lam):.4f} (no unit)")
print(f"barrier, formula: {barrier:.5f} eV")
print(f"barrier, three-mode seam search: {found.fun:.5f} eV")
print(f"barrier over kT: {barrier/kT:.3f} (no unit)")
print(f"Boltzmann factor: {np.exp(-barrier/kT):.5f} (no unit)")
print(f"golden-rule factor 2 pi V^2/hbar: {golden:.4e} eV/s")
print(f"gap density at zero: {marcus_density(lam, dG, kT):.5f} 1/eV")
print(f"rate prefactor: {prefactor:.4e} 1/s")
print(f"capture rate: {rate:.4e} 1/s")
print(f"capture time: {1e9/rate:.3f} ns")
print(f"return rate: {golden*backward:.4e} 1/s")
print(f"forward/return ratio: {forward/backward:.4e} (no unit)")
print(f"capture rate at 300 K: {rate_300:.4e} 1/s")
print(f"zero-field barrier: {barrier_zero_field:.5f} eV")
print(f"zero-field capture rate: {rate_zero_field:.4e} 1/s")
print(f"rate gain from field: {rate/rate_zero_field:.2f} (no unit)")
print(f"apparent activation energy: {activation:.5f} eV")
print(f"fitted barrier from rates: {b_fit:.5f} eV")
print(f"fitted power of T: {s_fit:.4f} (no unit)")
print(f"largest error of one-mode averages: {worst:.1e} (relative)")
print(f"two-mode average/formula: {two_mode_ratio:.5f} (no unit)")
print(f"linear-sweep rate/formula: {flux_ratio:.5f} (no unit)")
print(f"mean probability per crossing, coarse speed average: {mean_prob:.2e} (no unit)")
print(f"soft vibrational quantum: {hw_soft:.3f} eV")
print(f"stiff vibrational quantum: {hw_stiff:.4f} eV")
print(f"quantum/classical, soft, kT = 10 quanta: {q_hot:.5f} (no unit)")
print(f"quantum/classical, soft, {T:.0f} K: {q_soft:.3f} (no unit)")
print(f"quantum/classical, soft, 300 K: {q_soft_300:.3f} (no unit)")
print(f"quantum/classical, stiff, {T:.0f} K: {q_stiff:.3f} (no unit)")
print(f"rate factor, final well 20% softer: {soft_ratio:.3f} (no unit)")
print(f"trap-energy spread: {spread:.2f} eV")
print(f"mean-rate factor from spread: {disorder_ratio:.3f} (no unit)")
print(f"state depth for tunnelling estimate: {depth:.1f} eV")
print(f"wavefunction decay constant: {kappa_nm:.3f} 1/nm")
print(f"extra distance: {extra_nm:.1f} nm")
print(f"V^2 factor for extra distance: {distance_factor:.3f} (no unit)")
print("all tests passed")
```

Output:

```
temperature: 398 K
thermal energy kT: 0.03430 eV
reorganization energy: 1.20 eV
zero-field energy change: -0.20 eV
field: 2.0 MV/cm
distance along field: 1.0 nm
energy drop from field: 0.20 eV
energy change dG in field: -0.40 eV
coupling V: 1.0 meV
mean gap lam+dG: 0.80 eV
thermal gap width sigma: 0.2869 eV
crossing coordinate: 0.3333 (no unit)
barrier, formula: 0.13333 eV
barrier, three-mode seam search: 0.13333 eV
barrier over kT: 3.888 (no unit)
Boltzmann factor: 0.02049 (no unit)
golden-rule factor 2 pi V^2/hbar: 9.5458e+09 eV/s
gap density at zero: 0.02850 1/eV
rate prefactor: 1.3274e+10 1/s
capture rate: 2.7203e+08 1/s
capture time: 3.676 ns
return rate: 2.3421e+03 1/s
forward/return ratio: 1.1616e+05 (no unit)
capture rate at 300 K: 8.7997e+07 1/s
zero-field barrier: 0.20833 eV
zero-field capture rate: 3.0543e+07 1/s
rate gain from field: 8.91 (no unit)
apparent activation energy: 0.11618 eV
fitted barrier from rates: 0.13333 eV
fitted power of T: -0.4999 (no unit)
largest error of one-mode averages: 1.6e-04 (relative)
two-mode average/formula: 1.00103 (no unit)
linear-sweep rate/formula: 0.99912 (no unit)
mean probability per crossing, coarse speed average: 5.30e-04 (no unit)
soft vibrational quantum: 0.050 eV
stiff vibrational quantum: 0.1333 eV
quantum/classical, soft, kT = 10 quanta: 1.00050 (no unit)
quantum/classical, soft, 398 K: 1.371 (no unit)
quantum/classical, soft, 300 K: 1.975 (no unit)
quantum/classical, stiff, 398 K: 4.365 (no unit)
rate factor, final well 20% softer: 3.544 (no unit)
trap-energy spread: 0.10 eV
mean-rate factor from spread: 1.439 (no unit)
state depth for tunnelling estimate: 1.0 eV
wavefunction decay constant: 5.123 1/nm
extra distance: 0.1 nm
V^2 factor for extra distance: 0.359 (no unit)
all tests passed
```
